# Desorption prefactor of a classical harmonic adsorbate with unit sticking: a program that tests the result

```python
"""
Result under test: an atom bound harmonically at a surface site, with unit
sticking on empty sites, desorbs at the rate
    k_des = nu_des * exp(-E/kT),
    nu_des = 2 pi m A nu_z nu_par^2 / (kT).
m: atom mass; A: area per site; E: well depth from bottom to vacuum;
nu_z, nu_par: ordinary normal and lateral frequencies; kT: thermal energy.
All internal quantities are in atomic units (hbar = 1, h = 2 pi).
Model surface: V = D(u^2 - 2u) + W(x,y) u, u = exp(-alpha z), D = E,
W = (W0/2)(2 - cos(2 pi x/a) - cos(2 pi y/a)).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

pc = sc.physical_constants
EV = 1.0 / pc["Hartree energy in eV"][0]
BOHR_M = pc["Bohr radius"][0]
ANG = 1e-10 / BOHR_M
TIME_S = pc["atomic unit of time"][0]
KB = pc["Boltzmann constant in eV/K"][0] * EV
DALTON = pc["atomic mass constant"][0] / sc.m_e
PRESSURE_PA = pc["Hartree energy"][0] / BOHR_M**3

# Rough round parameters for a nitrogen atom on a silica-like wall.
mass_u, depth_ev, corr_ev = 14.007, 0.50, 0.25
spacing_ang, alpha_per_ang = 3.0, 1.2
wall_T, pressure_torr = 300.0, 0.010
wall_mass_u = 60.08  # one SiO2 unit
m = mass_u * DALTON
D = depth_ev * EV
W0 = corr_ev * EV
a = spacing_ang * ANG
alpha = alpha_per_ang / ANG
A = a * a
kT = KB * wall_T


def potential(x, y, z, corrugation=W0):
    u = np.exp(-alpha * z)
    w = 0.5 * corrugation * (2 - np.cos(2*np.pi*x/a)
                             - np.cos(2*np.pi*y/a))
    return D * (u*u - 2*u) + w*u


def harmonic_prefactor(thermal, nu_normal, nu_lateral):
    return 2*np.pi*m*A*nu_normal*nu_lateral**2 / thermal


# Analytic frequencies, compared with finite-difference curvatures.
step = 0.002 * ANG
V0 = potential(0, 0, 0)
curv_x = (potential(step, 0, 0) + potential(-step, 0, 0) - 2*V0)/step**2
curv_z = (potential(0, 0, step) + potential(0, 0, -step) - 2*V0)/step**2
nu_par = np.sqrt(2*np.pi**2*W0/(m*a*a)) / (2*np.pi)
nu_z = alpha*np.sqrt(2*D/m) / (2*np.pi)
assert abs(np.sqrt(curv_x/m)/(2*np.pi*nu_par) - 1) < 1e-4
assert abs(np.sqrt(curv_z/m)/(2*np.pi*nu_z) - 1) < 1e-4

# Detailed balance from explicit level sums and a Maxwell flux integral.
# A high temperature makes the level sums classical; E cancels here.
hot = KB * 3000.0
wavelength = np.sqrt(2*np.pi/(m*hot))
box = 5000 * wavelength
n = np.arange(1, 40001)
gas_per_length = np.exp(-(n*np.pi/box)**2/(2*m*hot)).sum() / box


def level_sum(nu, thermal):
    levels = np.arange(5000) + 0.5
    return np.exp(-levels*2*np.pi*nu/thermal).sum()


v_scale = np.sqrt(hot/m)
mean_flux = v_scale * quad(
    lambda s: s*np.exp(-s*s/2)/np.sqrt(2*np.pi), 0, 12)[0]
site_sum = level_sum(nu_z, hot) * level_sum(nu_par, hot)**2
balance_prefactor = A * mean_flux * gas_per_length**3 / site_sum
balance_ratio = balance_prefactor / harmonic_prefactor(hot, nu_z, nu_par)
assert abs(balance_ratio - 1) < 2e-3

# Full classical cell integral; the exit plane lies in the flat vacuum.
grid_n = 64
xy = -a/2 + a*np.arange(grid_n)/grid_n
z_grid = np.linspace(-1.5*ANG, 10*ANG, 1001)
dx, dz = xy[1]-xy[0], z_grid[1]-z_grid[0]


def full_rates(thermal, corrugation=W0):
    V = potential(xy[:, None, None], xy[None, :, None],
                  z_grid[None, None, :], corrugation)
    weight = np.exp(-(V + D)/thermal)
    cell = weight.sum() * dx*dx*dz
    face = weight[0].sum() * dx*dz
    speed = np.sqrt(thermal/(2*np.pi*m))
    return speed*A/cell, 4*speed*face/cell


def full_over_harmonic(T):
    return full_rates(KB*T)[0] / harmonic_prefactor(KB*T, nu_z, nu_par)


ratio20, ratio40 = full_over_harmonic(20), full_over_harmonic(40)
assert abs(ratio20 - 1) < 0.02
assert abs((1/ratio40 - 1)/(1/ratio20 - 1) - 2) < 0.15
mobile_ratio = full_rates(KB*20, 0.0)[0] / nu_z
assert abs(mobile_ratio - 1) < 0.01

# Local Arrhenius slope of the full rate at low temperature.
beta = 1/(KB*40)
db = 0.01*beta
log_rate = [np.log(full_rates(1/b)[0]) - b*D for b in (beta-db, beta+db)]
slope_energy = -(log_rate[1]-log_rate[0])/(2*db)
slope_shift = (D-slope_energy)*beta
assert abs(slope_shift - 1) < 0.04


# Energy exchange at each wall hit, energies in units of kT. The well has
# one round-trip time, so the escape rate is in units of its frequency.
def escape_and_sticking(width):
    de, barrier, top = 0.05, 16.0, 28.0
    nb, nd, nt = round(barrier/de), round(barrier/2/de), round(top/de)
    e = (np.arange(nt)+0.5)*de
    w = np.exp(-e)
    if width is None:
        K = np.tile(w/w.sum(), (nt, 1))
    else:
        diff = e[None, :] - e[:, None]
        K = np.exp(-diff**2/(2*width**2))*de/(width*np.sqrt(2*np.pi))
        K *= np.minimum(1, np.exp(-diff))
        np.fill_diagonal(K, 0)
        np.fill_diagonal(K, 1-K.sum(axis=1))
    times = np.linalg.solve(np.eye(nb)-K[:nb, :nb], np.ones(nb))
    escape = w[:nb].sum()/(w[:nb] @ times)
    shell = slice(nd, nb)
    reach = np.linalg.solve(np.eye(nb-nd)-K[shell, shell],
                            K[shell, :nd].sum(axis=1))
    captured = K[nb:, :nd].sum(axis=1) + K[nb:, shell] @ reach
    sticking = (w[nb:] @ captured)/w[nb:].sum()
    return escape*np.exp(barrier), sticking


exchange = [escape_and_sticking(width) for width in (None, 2.0, 0.5)]
for escape, sticking in exchange:
    assert abs(escape/sticking - 1) < 0.01
assert exchange[0][1] > 0.99 and exchange[2][1] < 0.8

# Thin exit barrier with the well's lateral confinement, both harmonic.
rng = np.random.default_rng(7)
samples = 4000000
r2 = (a*(rng.random(samples)-0.5))**2 + (a*(rng.random(samples)-0.5))**2
normal_energy = kT*rng.exponential(size=samples)
narrow_S = np.mean(normal_energy > 0.5*m*(2*np.pi*nu_par)**2*r2)
nu_des = harmonic_prefactor(kT, nu_z, nu_par)
assert abs(narrow_S*nu_des/nu_z - 1) < 0.015

# Quantum vibration: energies measured from the bottom of the same well.
quantum_factor = 1.0
for nu in (nu_z, nu_par, nu_par):
    x = 2*np.pi*nu/kT
    factor = 1/(x*level_sum(nu, kT))
    assert abs(factor/(2*np.sinh(x/2)/x) - 1) < 1e-10
    quantum_factor *= factor

# Head-on elastic hit on a free, cold wall mass: solve conservation laws.
M = wall_mass_u*DALTON
v_atom, v_wall = np.linalg.solve([[m, M], [-1, 1]], [m, 1])
loss = M*v_wall**2/m
assert abs(m*v_atom**2 + M*v_wall**2 - m) < 1e-9*m
assert abs(loss - 4*m*M/(m+M)**2) < 1e-12
capture_limit = D*loss/(1-loss)
assert abs((1-loss)*(capture_limit+D) - D) < 1e-12

# Worked example. Desorption rates and coverages are harmonic values;
# full_pref, k_full and the hopping use the full classical potential.
a_eff = kT/(2*np.pi*m*nu_par**2)
sigma = np.sqrt(kT/m)/(2*np.pi*nu_par)
boltz = np.exp(-D/kT)
k_des, k_simple = nu_des*boltz, nu_z*boltz
pressure = pressure_torr*sc.torr/PRESSURE_PA
arrival = A*pressure/np.sqrt(2*np.pi*m*kT)
theta = arrival/(arrival+k_des)
theta_simple = arrival/(arrival+k_simple)
full_pref, hop = full_rates(kT)
k_full = full_pref*boltz
hops = hop/k_full
path_z = np.linspace(-ANG, 3*ANG, 40001)
barrier = potential(a/2, 0, path_z).min() + D
assert abs(barrier/(W0-W0**2/(4*D)) - 1) < 1e-6
kT400 = KB*400
k400 = harmonic_prefactor(kT400, nu_z, nu_par)*np.exp(-D/kT400)
hot_gas_flux = np.sqrt(wall_T/600.0)


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Atom mass", mass_u, "u", ".3f")
show("Well depth E", depth_ev, "eV", ".2f")
show("Corrugation W0", corr_ev, "eV", ".2f")
show("Site spacing", spacing_ang, "angstrom", ".1f")
show("Morse range parameter", alpha_per_ang, "1/angstrom", ".1f")
show("Wall temperature", wall_T, "K", ".0f")
show("Atomic partial pressure", pressure_torr, "Torr", ".3f")
show("Thermal energy kT", kT/EV, "eV", ".5f")
show("Area per site A", A/ANG**2, "angstrom^2", ".2f")
show("Site density", 1/(A*(BOHR_M*100)**2), "cm^-2", ".3e")
show("Normal frequency nu_z", nu_z/TIME_S, "s^-1", ".3e")
show("Lateral frequency nu_parallel", nu_par/TIME_S, "s^-1", ".3e")
show("Lateral rms displacement per axis", sigma/ANG, "angstrom", ".3f")
show("Effective thermal area", a_eff/ANG**2, "angstrom^2", ".4f")
show("Enhancement A/a_eff", A/a_eff, "", ".2f")
show("Desorption prefactor", nu_des/TIME_S, "s^-1", ".3e")
show("Boltzmann factor exp(-E/kT)", boltz, "", ".3e")
show("Desorption rate", k_des/TIME_S, "s^-1", ".3e")
show("Residence time", TIME_S/k_des, "s", ".3e")
show("Residence time with nu_z only", TIME_S/k_simple, "s", ".3e")
show("Arrival rate per empty site", arrival/TIME_S, "s^-1", ".3e")
show("Coverage", theta, "", ".5f")
show("Coverage with nu_z only", theta_simple, "", ".4f")
show("Energy error mimicking enhancement", kT*np.log(A/a_eff)/EV,
     "eV", ".4f")
show("Local Arrhenius energy E-kT", (D-kT)/EV, "eV", ".4f")
show("Harmonic Arrhenius prefactor", nu_des/np.e/TIME_S, "s^-1", ".3e")
show("Level-sum balance / formula at 3000 K", balance_ratio, "", ".5f")
show("Full classical / harmonic at 20 K", ratio20, "", ".4f")
show("Full classical / harmonic at 40 K", ratio40, "", ".4f")
show("Full classical / harmonic at 300 K", full_pref/nu_des, "", ".4f")
show("Flat-surface prefactor / nu_z at 20 K", mobile_ratio, "", ".4f")
show("Arrhenius shift / kT at 40 K", slope_shift, "", ".4f")
for name, (escape, sticking) in zip(
        ("full exchange", "step width 2 kT", "step width 0.5 kT"), exchange):
    print(f"{name}: sticking {sticking:.4f}, scaled escape {escape:.4f}")
show("Narrow-exit sticking, sampled", narrow_S, "", ".4f")
show("Narrow-exit sticking, a_eff/A", a_eff/A, "", ".4f")
show("Quantum / classical harmonic rate at 300 K", quantum_factor, "", ".4f")
show("Lateral hopping barrier", barrier/EV, "eV", ".4f")
show("Total hop rate, no recrossing", hop/TIME_S, "s^-1", ".3e")
show("Hops before desorption, full potential", hops, "", ".0f")
show("Rms travel before desorption", np.sqrt(hops)*spacing_ang,
     "angstrom", ".0f")
show("Wall mass in collision estimate", wall_mass_u, "u", ".2f")
show("Energy fraction lost in head-on hit", loss, "", ".4f")
show("Largest captured incident energy", capture_limit/EV, "eV", ".3f")
show("Flux fraction above that normal energy", np.exp(-capture_limit/kT),
     "", ".2e")
show("Desorption rate at 400 K wall", k400/TIME_S, "s^-1", ".3e")
show("Flux factor for 600 K gas at same pressure", hot_gas_flux, "", ".4f")
print("ALL CHECKS PASSED")
```

Output:

```
Atom mass: 14.007 u
Well depth E: 0.50 eV
Corrugation W0: 0.25 eV
Site spacing: 3.0 angstrom
Morse range parameter: 1.2 1/angstrom
Wall temperature: 300 K
Atomic partial pressure: 0.010 Torr
Thermal energy kT: 0.02585 eV
Area per site A: 9.00 angstrom^2
Site density: 1.111e+15 cm^-2
Normal frequency nu_z: 5.013e+12 s^-1
Lateral frequency nu_parallel: 3.093e+12 s^-1
Lateral rms displacement per axis: 0.217 angstrom
Effective thermal area: 0.2962 angstrom^2
Enhancement A/a_eff: 30.38
Desorption prefactor: 1.523e+14 s^-1
Boltzmann factor exp(-E/kT): 3.984e-09
Desorption rate: 6.068e+05 s^-1
Residence time: 1.648e-06 s
Residence time with nu_z only: 5.007e-05 s
Arrival rate per empty site: 4.877e+03 s^-1
Coverage: 0.00797
Coverage with nu_z only: 0.1963
Energy error mimicking enhancement: 0.0883 eV
Local Arrhenius energy E-kT: 0.4741 eV
Harmonic Arrhenius prefactor: 5.602e+13 s^-1
Level-sum balance / formula at 3000 K: 1.00017
Full classical / harmonic at 20 K: 0.9913
Full classical / harmonic at 40 K: 0.9826
Full classical / harmonic at 300 K: 0.8583
Flat-surface prefactor / nu_z at 20 K: 0.9983
Arrhenius shift / kT at 40 K: 1.0179
full exchange: sticking 1.0000, scaled escape 1.0000
step width 2 kT: sticking 0.2842, scaled escape 0.2842
step width 0.5 kT: sticking 0.0668, scaled escape 0.0668
Narrow-exit sticking, sampled: 0.0328
Narrow-exit sticking, a_eff/A: 0.0329
Quantum / classical harmonic rate at 300 K: 1.0481
Lateral hopping barrier: 0.2188 eV
Total hop rate, no recrossing: 4.044e+09 s^-1
Hops before desorption, full potential: 7766
Rms travel before desorption: 264 angstrom
Wall mass in collision estimate: 60.08 u
Energy fraction lost in head-on hit: 0.6133
Largest captured incident energy: 0.793 eV
Flux fraction above that normal energy: 4.79e-14
Desorption rate at 400 K wall: 5.728e+07 s^-1
Flux factor for 600 K gas at same pressure: 0.7071
ALL CHECKS PASSED
```
